# Binding energy of a hydrogenic donor on an impenetrable planar barrier: a numerical check

```python
# Result under test: a hydrogenic donor on an impenetrable plane z = 0 has
# one quarter of its bulk binding energy (isotropic mass, no image charges).
# Scaled units: length a* = effective Bohr radius, energy Ry* = effective
# Rydberg, so H = -laplacian - 2/r. The electron lives in z > 0.
# Q = (eps - eps_b)/(eps + eps_b) is the image strength of the barrier.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh
from scipy.special import ai_zeros

# ---------- symbolic check of the two eigenfunctions ----------
x, y, z = sp.symbols("x y z", positive=True)
radius = sp.sqrt(x**2 + y**2 + z**2)


def residual(function, energy):
    lap = sum(sp.diff(function, q, 2) for q in (x, y, z))
    return sp.simplify((-lap - 2*function/radius - energy*function)/function)


assert residual(sp.exp(-radius), -1) == 0
assert residual(z*sp.exp(-radius/2), -sp.Rational(1, 4)) == 0

# ---------- quadrature over the half-space ----------
nodes_r, weights_r = np.polynomial.legendre.leggauss(240)
nodes_m, weights_m = np.polynomial.legendre.leggauss(24)
R, M = np.meshgrid(45*(nodes_r + 1), 0.5*(nodes_m + 1), indexing="ij")
W = 2*np.pi*R**2*np.outer(45*weights_r, 0.5*weights_m)
phi_squared = (R*M*np.exp(-R/2))**2
norm = np.sum(W*phi_squared)


def average(values):
    return np.sum(W*phi_squared*values)/norm


mean_inv_r, mean_inv_z = average(1/R), average(1/(R*M))
mean_r, mean_z = average(R), average(R*M)
assert abs(norm/(16*np.pi) - 1) < 1e-8
assert abs(mean_inv_r - 1/4) < 1e-8 and abs(mean_inv_z - 3/8) < 1e-8
assert abs(mean_r - 5) < 1e-8 and abs(mean_z - 15/4) < 1e-8

# Lower-bound identity for trial functions u = phi*f
rs, ms = sp.symbols("r mu", positive=True)


def gradient_squared(function):
    return (sp.diff(function, rs)**2
            + (1 - ms**2)/rs**2*sp.diff(function, ms)**2)


phi = rs*ms*sp.exp(-rs/2)
for factor in ((1 + rs*ms/3)*sp.exp(-rs/5), 1 + rs**2*ms**2/7):
    u = phi*factor
    left = gradient_squared(u) - 2*u**2/rs + u**2/4
    right = phi**2*gradient_squared(factor)
    left_value = np.sum(W*sp.lambdify((rs, ms), left, "numpy")(R, M))
    right_value = np.sum(W*sp.lambdify((rs, ms), right, "numpy")(R, M))
    assert right_value > 0
    assert abs(left_value/right_value - 1) < 1e-6


# ---------- finite-volume diagonalization in cylindrical coordinates ------
def stretched_edges(cells, length=35.0, stretch=4.0):
    t = np.linspace(0, 1, cells + 1)
    return length*np.sinh(stretch*t)/np.sinh(stretch)


def axis_operator(edges, cylindrical):
    """Symmetric matrix of minus the second-derivative part on one axis.
    The wave function is zero at the end faces; the face at rho = 0
    has no area and so carries no flux."""
    centres = 0.5*(edges[1:] + edges[:-1])
    face = edges if cylindrical else np.ones_like(edges)
    volume = np.diff(edges**2)/2 if cylindrical else np.diff(edges)
    inner = face[1:-1]/np.diff(centres)
    first = face[0]/(centres[0] - edges[0])
    last = face[-1]/(edges[-1] - centres[-1])
    diagonal = np.append(first, inner) + np.append(inner, last)
    off = -inner/np.sqrt(volume[:-1]*volume[1:])
    return centres, diags([off, diagonal/volume, off], [-1, 0, 1])


def lowest_level(potential, cells=130, whole_space=False):
    half = stretched_edges(cells)
    z_edges = np.concatenate((-half[:0:-1], half)) if whole_space else half
    z_c, t_z = axis_operator(z_edges, False)
    rho_c, t_rho = axis_operator(half, True)
    zz, rr = np.meshgrid(z_c, rho_c, indexing="ij")
    h = (kron(t_z, identity(len(rho_c))) + kron(identity(len(z_c)), t_rho)
         + diags(potential(rr, zz).ravel()))
    return eigsh(h.tocsc(), k=1, sigma=-1.5, v0=np.ones(h.shape[0]),
                 return_eigenvectors=False)[0]


def coulomb(rho, height, depth=0.0):
    return -2/np.sqrt(rho**2 + (height - depth)**2)


bulk_level = lowest_level(coulomb, whole_space=True)
wall_level = lowest_level(coulomb)
assert abs(bulk_level + 1) < 5e-3      # second-order grid error at the cusp
assert abs(wall_level + 0.25) < 1e-3   # second-order grid error

# ---------- example: GaAs channel, AlGaAs barrier (rough values) ----------
mass, eps, eps_b, barrier_eV = 0.067, 12.9, 12.0, 0.24
field_kV_cm = 10.0
e, hbar = const.e, const.hbar
m_SI, eps_SI = mass*const.m_e, eps*const.epsilon_0
a_m = 4*np.pi*eps_SI*hbar**2/(m_SI*e**2)
ry_meV = 1e3*hbar**2/(2*m_SI*a_m**2)/e
ry_free = const.physical_constants["Rydberg constant times hc in eV"][0]
assert abs(ry_meV/(1e3*ry_free*mass/eps**2) - 1) < 1e-6
a_nm = a_m*1e9
quarter_meV = ry_meV/4

# Image potential: continuity of potential and normal displacement at z = 0
Q = (eps - eps_b)/(eps + eps_b)
source, lateral, step = 1.3, 0.7, 1e-4


def channel_potential(height):
    return (1/np.hypot(lateral, height - source)
            + Q/np.hypot(lateral, height + source))/eps


def barrier_potential(height):
    return 2/(eps + eps_b)/np.hypot(lateral, height - source)


def slope(function):
    return (function(step) - function(-step))/(2*step)


assert abs(channel_potential(0)/barrier_potential(0) - 1) < 1e-10
assert abs(eps*slope(channel_potential)
           / (eps_b*slope(barrier_potential)) - 1) < 1e-6


# Energy shift from images: diagonalization against first order
def with_images(strength):
    return lowest_level(lambda r, h: (1 + strength)*coulomb(r, h)
                        + strength/(2*h))


image_level = with_images(Q)
linear_part = (image_level - with_images(-Q))/2
first_order = -5*Q/16
assert abs(linear_part - first_order) < 2e-4
image_binding = quarter_meV - (image_level - wall_level)*ry_meV

# Finite barrier, equal mass and same donor potential on both sides
step_height = 1e3*barrier_eV/ry_meV


def finite_barrier(rho, height):
    return coulomb(rho, height) + step_height*(height < 0)


barrier_level = lowest_level(finite_barrier, whole_space=True)
barrier_coarse = lowest_level(finite_barrier, cells=95, whole_space=True)
assert abs(barrier_level - barrier_coarse) < 2e-3
assert barrier_level < wall_level
decay_nm = a_nm/np.sqrt(step_height)

# Donor moved from the wall into the channel
depths_nm = (2.0, 10.0)
depth_levels = [lowest_level(lambda r, h, d=d: coulomb(r, h, d/a_nm))
                for d in depths_nm]
assert wall_level > depth_levels[0] > depth_levels[1] > -1

# Confining field: binding is measured from the lowest subband
field_scaled = field_kV_cm*1e5*a_m/(ry_meV*1e-3)
z_c, t_z = axis_operator(stretched_edges(130), False)
subband = np.linalg.eigvalsh((t_z + diags(field_scaled*z_c)).toarray())[0]
airy_level = -ai_zeros(1)[0][0]*field_scaled**(2/3)
assert abs(subband/airy_level - 1) < 5e-3
field_level = lowest_level(lambda r, h: coulomb(r, h) + field_scaled*h)
field_binding = (subband - field_level)*ry_meV
assert field_binding > quarter_meV
small_field = quarter_meV*1e-3/(mean_z*a_m)/1e5

kT_meV = [1e3*const.k*T/e for T in (4.2, 300.0)]
overlap_density = 1/(2*mean_r*a_m*100)**2

print("SCALED RESULTS (energies in Ry*, lengths in a*)")
print(f"bulk level, diagonalization      {bulk_level:.4f} Ry*")
print(f"wall level, diagonalization      {wall_level:.4f} Ry*")
print(f"ratio wall/bulk, diagonalization {wall_level/bulk_level:.4f}")
print(f"half-space norm of z exp(-r/2)   {norm/np.pi:.4f} pi a*^5")
print(f"mean 1/r in wall state           {mean_inv_r:.4f} 1/a*")
print(f"mean 1/z in wall state           {mean_inv_z:.4f} 1/a*")
print(f"mean r in wall state             {mean_r:.4f} a*")
print(f"mean z in wall state             {mean_z:.4f} a*")
print(f"potential energy, wall state     {-2*mean_inv_r:.4f} Ry*")
print(f"kinetic energy, wall state       {-0.25 + 2*mean_inv_r:.4f} Ry*")
print("EXAMPLE INPUTS (rough GaAs/AlGaAs values)")
print(f"effective mass                   {mass} m0")
print(f"permittivity channel, barrier    {eps}, {eps_b} (relative)")
print(f"barrier height                   {barrier_eV} eV")
print("EXAMPLE RESULTS")
print(f"effective Bohr radius a*         {a_nm:.2f} nm")
print(f"bulk binding energy Ry*          {ry_meV:.3f} meV")
print(f"binding energy on the wall       {quarter_meV:.3f} meV")
print(f"binding energy on the wall       {quarter_meV*e/1e3:.3e} J")
print(f"mean distance from wall          {mean_z*a_nm:.1f} nm")
print(f"mean distance from donor         {mean_r*a_nm:.1f} nm")
print("NEGLECTED EFFECTS, ONE AT A TIME")
print(f"image strength Q                 {Q:.4f}")
print(f"first-order image level shift    {first_order*ry_meV:.3f} meV")
print(f"binding with image charges       {image_binding:.2f} meV")
print(f"decay length in finite barrier   {decay_nm:.2f} nm")
print(f"binding with finite barrier      {-barrier_level*ry_meV:.2f} meV")
for d, level in zip(depths_nm, depth_levels):
    print(f"binding, donor {d:4.1f} nm from wall  {-level*ry_meV:.2f} meV")
print(f"confining field                  {field_kV_cm:.1f} kV/cm")
print(f"subband bottom in that field     {subband*ry_meV:.1f} meV")
print(f"donor level in that field        {field_level*ry_meV:.1f} meV")
print(f"binding below subband in field   {field_binding:.1f} meV")
print(f"field with e F <z> = Ry*/4       {small_field:.2f} kV/cm")
print(f"thermal energy at 4.2 K          {kT_meV[0]:.2f} meV")
print(f"thermal energy at 300 K          {kT_meV[1]:.1f} meV")
print(f"sheet density, spacing = 2<r>    {overlap_density:.1e} cm^-2")
print("checks complete")
```

Printed output:

```
SCALED RESULTS (energies in Ry*, lengths in a*)
bulk level, diagonalization      -1.0018 Ry*
wall level, diagonalization      -0.2500 Ry*
ratio wall/bulk, diagonalization 0.2496
half-space norm of z exp(-r/2)   16.0000 pi a*^5
mean 1/r in wall state           0.2500 1/a*
mean 1/z in wall state           0.3750 1/a*
mean r in wall state             5.0000 a*
mean z in wall state             3.7500 a*
potential energy, wall state     -0.5000 Ry*
kinetic energy, wall state       0.2500 Ry*
EXAMPLE INPUTS (rough GaAs/AlGaAs values)
effective mass                   0.067 m0
permittivity channel, barrier    12.9, 12.0 (relative)
barrier height                   0.24 eV
EXAMPLE RESULTS
effective Bohr radius a*         10.19 nm
bulk binding energy Ry*          5.478 meV
binding energy on the wall       1.369 meV
binding energy on the wall       2.194e-22 J
mean distance from wall          38.2 nm
mean distance from donor         50.9 nm
NEGLECTED EFFECTS, ONE AT A TIME
image strength Q                 0.0361
first-order image level shift    -0.062 meV
binding with image charges       1.43 meV
decay length in finite barrier   1.54 nm
binding with finite barrier      1.49 meV
binding, donor  2.0 nm from wall  1.53 meV
binding, donor 10.0 nm from wall  3.33 meV
confining field                  10.0 kV/cm
subband bottom in that field     19.4 meV
donor level in that field        14.9 meV
binding below subband in field   4.5 meV
field with e F <z> = Ry*/4       0.36 kV/cm
thermal energy at 4.2 K          0.36 meV
thermal energy at 300 K          25.9 meV
sheet density, spacing = 2<r>    9.6e+09 cm^-2
checks complete
```
